# Multisecant Density Mixing with Scaling, Regularization and Step Control: a program that tests the result

```python
# Multisecant SCF mixing with step control.
# g(x)=F(x)-x residual, J=dg/dx; history columns s_j=x_j-x_n (S), y_j=g_j-g_n (Y);
# Psi=diag(1/|y_j|); A=Psi (Psi Y'Y Psi+alpha)^-1 Psi Y'; c=A g, z=c/Psi;
# predicted p=-S c, unpredicted u=g-Y c, step=p+sigma u,
# sigma=max(smin,min(growth limit, R|p|/|g|, smax)).
# Tested: least-change origin, Pulay and GMRES equivalence, g_new=(I+sigma J)u+E c for
# Y=JS+E, invariances, filter form, coefficient trust region, bounds, stall without floor,
# and a 1D periodic Hartree model (Hartree atomic units; vectors are sqrt(dx)*density).
import numpy as np
from numpy.linalg import norm, lstsq, svd, solve, cond
from scipy.optimize import minimize, brentq
from scipy.special import expit
from scipy.constants import physical_constants as pc

rng = np.random.default_rng(7)

def split(S, Y, g, alpha, scale=True):
    m = Y.shape[1]
    psi = 1/norm(Y, axis=0) if scale else np.ones(m)
    z = lstsq(np.vstack([Y*psi, np.sqrt(alpha)*np.eye(m)]), np.r_[g, np.zeros(m)], rcond=None)[0]
    c = psi*z
    return -S@c, g-Y@c, c, z

def run(gfun, x0, sig0, m, alpha, tol, maxit, rule):
    xs, gs = [x0], [gfun(x0)]
    x, sig, log = x0+sig0*gs[0], sig0, []
    for n in range(1, maxit+1):
        g = gfun(x); xs.append(x); gs.append(g)
        if norm(g) < tol:
            return n, xs, gs, log
        lo = max(0, n-m)
        S = np.array(xs[lo:n]).T-x[:, None]; Y = np.array(gs[lo:n]).T-g[:, None]
        p, u, c, z = split(S, Y, g, alpha)
        sig, tag = rule(n, p, g, gs[n-1], sig)
        log.append(dict(S=S, Y=Y, p=p, u=u, c=c, z=z, sig=sig, tag=tag))
        x = x+p+sig*u
    return None, xs, gs, log

# ---- algebraic properties on random histories
n, m, sig = 12, 4, 0.3
X, G = rng.normal(size=(n, m+1)), rng.normal(size=(n, m+1))
S, Y, g = X[:, :m]-X[:, m:], G[:, :m]-G[:, m:], G[:, m]
psi = 1/norm(Y, axis=0); B = Y*psi; I = np.eye(n)
dev = 0
for al in (0.0, 0.3):
    p, u, c, z = split(S, Y, g, al)
    K = np.vstack([np.kron(B.T, I), np.sqrt(al)*np.eye(n*n)])
    rhs = np.r_[((S+sig*Y)*psi).flatten('F'), np.zeros(n*n)]
    H = -sig*I+lstsq(K, rhs, rcond=None)[0].reshape((n, n), order='F')
    A = psi[:, None]*solve(B.T@B+al*np.eye(m), B.T)
    dev = max(dev, norm(H-(-sig*I+(S+sig*Y)@A)), norm(-H@g-p-sig*u))
    a, mu, _ = svd(B, full_matrices=False)
    assert norm(u-(g-a@(mu**2/(mu**2+al)*(a.T@g)))) < 1e-11 and norm(u) <= norm(g)
    assert (norm(H@Y-S) < 1e-10) == (al == 0)
assert dev < 1e-10
print(f"least-change H vs formula, max deviation: {dev:.1e}")
p0, u0, c0, _ = split(S, Y, g, 0.0)
Bm = np.block([[G.T@G, np.ones((m+1, 1))], [np.ones((1, m+1)), np.zeros((1, 1))]])
w = solve(Bm, np.r_[np.zeros(m+1), 1])[:m+1]
dv = norm((X+sig*G)@w-(X[:, m]+p0+sig*u0)); assert dv < 1e-10
cpu = p0@u0/norm(p0)/norm(u0)
assert norm(Y.T@u0) < 1e-10 and abs(cpu) > 1e-3
print(f"Pulay vs split deviation: {dv:.1e}; cos(p,u) = {cpu:.3f}")
al = 0.3; pa, ua, ca, za = split(S, Y, g, al)
t = np.array([1e-2, 1, 30, 5.0])
d1 = norm(split(S*t, Y*t, g, al)[0]-pa)/norm(pa)
pn = split(S, Y, g, al, False)[0]
d2 = norm(split(S*t, Y*t, g, al, False)[0]-pn)/norm(pn)
assert d1 < 1e-11 and d2 > 1e-2
print(f"column rescaling, relative change of p: scaled {d1:.1e}, unscaled {d2:.3f}")
Sc, Yc = np.diff(X, axis=1), np.diff(G, axis=1)
d1 = norm(split(Sc, Yc, g, 0.0)[0]-p0)/norm(p0); d2 = norm(split(Sc, Yc, g, al)[0]-pa)/norm(pa)
om = np.r_[np.ones(6), 5*np.ones(6)]
d3 = norm(split(S, om[:, None]*Y, om*g, 0.0)[0]-p0)/norm(p0)
assert d1 < 1e-10 and d2 > 1e-2 and d3 > 1e-2
print(f"consecutive vs centred: alpha=0 {d1:.1e}, alpha=0.3 {d2:.3f}; block metric 1:5 {d3:.3f}")
tr = minimize(lambda v: 0.5*norm(g-B@v)**2, np.zeros(m), jac=lambda v: B.T@(B@v-g), method='SLSQP',
              constraints=[dict(type='ineq', fun=lambda v: za@za-v@v, jac=lambda v: -2*v)],
              options=dict(ftol=1e-14, maxiter=500))
dv = norm(tr.x-za)/norm(za); assert dv < 1e-4   # optimizer accuracy ~ sqrt(ftol)
print(f"constrained optimizer vs regularized z, relative: {dv:.1e}")
al = 1e-4; sh = np.sqrt(al/2); ch = np.sqrt(1-sh*sh)
_, u, _, z = split(np.eye(3)[:, :2], np.array([[ch, ch], [sh, -sh], [0, 0]]), np.array([0, 1.0, 0]), al)
assert abs(norm(z)*2*np.sqrt(al)-1) < 1e-9 and abs(norm(u)-0.5) < 1e-9
print(f"sharp case mu^2=alpha=1e-4: |z|/|g| = {norm(z):.4f}, |u|/|g| = {norm(u):.4f}")
# noisy, nearly collinear history
J = -np.diag(np.linspace(1, 8, n)); s1 = rng.normal(size=n)
S2 = np.c_[s1, s1+1e-7*rng.normal(size=n)]; E = 1e-5*rng.normal(size=(n, 2)); Y2 = J@S2+E
g2 = rng.normal(size=n)+5*(E[:, 0]-E[:, 1])/norm(E[:, 0]-E[:, 1])
err = []
for a_ in (0.0, al):
    p, u, c, z = split(S2, Y2, g2, a_)
    err.append(norm(g2+J@p-u))
    assert norm(g2+J@(p+sig*u)-((I+sig*J)@u+E@c)) < 1e-7   # |c|~1e5 times rounding
bd = norm(E/norm(Y2, axis=0), 2)*norm(g2)/(2*np.sqrt(al))
assert err[1] <= bd and err[0] > 50*bd
print(f"noise |Ec|/|g|: alpha=0 {err[0]/norm(g2):.3f}, alpha=1e-4 {err[1]/norm(g2):.1e}, bound {bd/norm(g2):.1e}")

# ---- linear problems
N = 30; Jn = -np.diag(np.linspace(1, 8, N))+0.05*rng.normal(size=(N, N))
assert np.linalg.eigvalsh(Jn+Jn.T).max() < 0
x0 = rng.normal(size=N); g0 = Jn@x0
Q = (g0/norm(g0))[:, None]; gm = []
for k in range(6):
    gm.append(g0+Jn@Q@lstsq(Jn@Q, -g0, rcond=None)[0])
    v = Jn@Q[:, -1]; v -= Q@(Q.T@v); v -= Q@(Q.T@v); Q = np.c_[Q, v/norm(v)]
dv, trunc = 0, []
for seq in (np.full(7, 0.1), rng.uniform(0.2, 0.6, 7)):
    rl = lambda n_, p, g_, gp, s: (seq[n_], '')
    lg = run(lambda x: Jn@x, x0, seq[0], 99, 0.0, 0, 6, rl)[3]
    dv = max(dv, max(norm(lg[k]['u']-gm[k])/norm(gm[k]) for k in range(6)))
    trunc.append(run(lambda x: Jn@x, x0, seq[0], 2, 0.0, 0, 6, rl)[3][-1]['u'])
d2 = norm(trunc[0]-trunc[1])/norm(trunc[0])
assert dv < 1e-7 and d2 > 1e-2
print(f"u vs GMRES residual, two sigma sequences: {dv:.1e}; m=2 sequences differ by {d2:.3f}")
ev = np.linspace(1, 40, N); Qs = np.linalg.qr(rng.normal(size=(N, N)))[0]; Js = -Qs*ev@Qs.T
sg = 0.045
_, xs, gs, lg = run(lambda x: Js@x, x0, sg, 3, 1e-4, 0, 20, lambda *a_: (sg, ''))
fac = np.abs(1-sg*ev).max(); worst = max(norm(gs[k+1])/norm(gs[k]) for k in range(20))
assert worst <= fac+1e-12
assert max(norm(gs[k+2]-(lg[k]['u']+sg*Js@lg[k]['u']))/norm(gs[k+2]) for k in range(19)) < 1e-8
print(f"symmetric J, eps 1..40, sigma 0.045: worst ratio {worst:.4f} <= {fac:.4f}")
R, smin, smax, sig0, mh, alpha = 0.1, 0.01, 0.5, 0.02, 8, 1e-4
g0 = Js@x0; so = -g0@Js@g0/norm(Js@g0)**2; x1 = x0+so*g0; g1 = Js@x1
p, u, _, _ = split((x0-x1)[:, None], (g0-g1)[:, None], g1, alpha)
st = norm(p+R*norm(p)/norm(g1)*u)/norm(g1); fl = norm(Js@(x1+p+smin*u))/norm(g1)
assert st < 1e-12 and fl < 0.99
print(f"stall: sigma0 {so:.4f}, |step|/|g| {st:.1e} without floor; residual ratio {fl:.4f} with floor")

# ---- periodic 1D Hartree model
L, M, Ne, kT, area, amp, V0, wd, xw = 40.0, 64, 20, 0.025, 10.0, 0.5, 0.5, 1.0, 10.0
dx = L/M; xg = dx*np.arange(M); rt = np.sqrt(dx); q = 2*np.pi*np.fft.fftfreq(M, dx); q1 = 2*np.pi/L
op = lambda k: np.fft.ifft(k[:, None]*np.fft.fft(np.eye(M), axis=0), axis=0).real
ker = np.zeros(M); ker[1:] = 4*np.pi/(area*q[1:]**2)
T, V, Vh = op(q*q/2), op(ker), op(np.sqrt(ker))
npl = Ne/L*(1+amp*np.cos(q1*xg)); vloc = -V0*np.exp(-(xg-xw)**2/(2*wd*wd))

def states(x):
    e, U = np.linalg.eigh(T+np.diag(vloc+V@(x/rt-npl)))
    mu_ = brentq(lambda a_: 2*expit((a_-e)/kT).sum()-Ne, e[0]-1, e[-1]+1, xtol=1e-15, rtol=1e-15)
    return e, U, expit((mu_-e)/kT), mu_

def gH(x):
    e, U, f, _ = states(x)
    return rt*2*(U*U)@f/dx-x

def chi0(x):
    e, U, f, _ = states(x)
    fp = -f*(1-f)/kT; de = e[:, None]-e[None, :]; near = np.abs(de) < 1e-7
    Lm = np.where(near, 0.5*(fp[:, None]+fp[None, :]), (f[:, None]-f[None, :])/np.where(near, 1, de))
    P = (U[:, :, None]*U[:, None, :]).reshape(M, -1); w_ = (U*U)@fp
    return 2/dx*((P*Lm.ravel())@P.T-np.outer(w_, w_)/fp.sum())

xr = rt*npl
for it in range(60):
    gr = gH(xr)
    if norm(gr) < 1e-11:
        break
    d = solve(chi0(xr)@V-np.eye(M), -gr); h = 1.0
    while norm(gH(xr+h*d)) >= norm(gr) and h > 1e-4:
        h /= 2
    xr = xr+h*d
assert norm(gH(xr)) < 1e-11
chi = chi0(xr); JH = chi@V-np.eye(M)
dirs = [rt*np.cos(k*q1*xg+0.7*k) for k in (1, 2, 3, 4, 9)]
dv = max(norm((gH(xr+2e-7*d)-gH(xr-2e-7*d))/4e-7-JH@d)/norm(JH@d) for d in dirs)
assert dv < 1e-5
eps, W = np.linalg.eigh(np.eye(M)-Vh@chi@Vh)
lam = np.linalg.eigvals(JH)
assert np.abs(lam.imag).max() < 1e-6 and np.allclose(np.sort(-lam.real), eps, atol=1e-6) and eps[0] > 1-1e-9
kF = np.pi*Ne/L/2; eTF = 1+ker[1]*2/(np.pi*kF); sc = 2/eps[-1]
assert 0.5 < eTF/eps[-1] < 2
mu0 = states(xr)[3]
print(f"model: L {L:.0f} bohr, {M} points, N {Ne}, area {area:.0f} bohr^2, modulation {amp}")
print(f"well {V0} Ha, width {wd} bohr, at {xw} bohr; kT {kT} Ha = {kT*pc['hartree-kelvin relationship'][0]:.0f} K")
print(f"mixer: m {mh}, alpha {alpha}, R {R}, sigma0 {sig0}, smin {smin}, smax {smax}, tol 1e-8 bohr^-1/2")
print(f"q1 {q1:.4f} bohr^-1, v(q1) {ker[1]:.3f} Ha bohr, kF {kF:.4f} bohr^-1, Thomas-Fermi eps {eTF:.2f}")
print(f"Jacobian vs finite difference, relative: {dv:.1e}")
print("largest eps: "+" ".join(f"{e_:.3f}" for e_ in eps[:-7:-1])+f"; smallest {eps[0]:.4f}")
print(f"linear-mixing limit 2/eps_max = {sc:.5f}")
print(f"Newton: mu {mu0:.6f} Ha = {mu0*pc['Hartree energy in eV'][0]:.4f} eV; n range {xr.min()/rt:.5f}..{xr.max()/rt:.5f} bohr^-1")
top = chi@Vh@W[:, -1]; top /= np.abs(top).max()
for fr in (0.9, 1.1):
    x = xr+1e-6*top; r0 = norm(gH(x))
    for _ in range(30):
        x = x+fr*sc*gH(x)
    gf = (norm(gH(x))/r0)**(1/30); assert abs(gf/abs(1-fr*sc*eps[-1])-1) < 1e-2
    print(f"linear mixing at {fr} x limit: growth per step {gf:.4f}")
er = []
for t_ in (2e-5, 1e-5):
    xn = xr+t_*dirs[0]; gn = gH(xn); hs = [xr+t_*d for d in dirs[1:4]]
    p, u, _, _ = split(np.array(hs).T-xn[:, None], np.array([gH(y) for y in hs]).T-gn[:, None], gn, alpha)
    er.append(norm(gH(xn+p+0.05*u)-(u+0.05*JH@u)))
assert 3.7 < er[0]/er[1] < 4.3
print(f"model error {er[0]:.3e}, {er[1]:.3e} bohr^-1/2 at t=2e-5,1e-5 bohr^-1; ratio {er[0]/er[1]:.3f}")

def control(n_, p, g_, gp, s):
    cand = dict(growth=s*np.clip(norm(gp)/norm(g_), 0.5, 2), ratio=R*norm(p)/norm(g_), cap=smax)
    tag = min(cand, key=cand.get)
    return (cand[tag], tag) if cand[tag] >= smin else (smin, 'floor')

nc, xs, gs, lg = run(gH, rt*npl, sig0, mh, alpha, 1e-8, 400, control)
assert nc is not None
dv = norm(xs[-1]-xr); assert dv < 1e-7 and abs(xs[-1].sum()*rt-Ne) < 1e-8
for k, e_ in enumerate(lg):
    gn = norm(gs[k+1]); pb = norm(e_['S']/norm(e_['Y'], axis=0), 2)*gn/(2*np.sqrt(alpha))
    assert e_['sig']*norm(e_['u']) <= max(R*norm(e_['p']), smin*gn)*(1+1e-12)
    assert norm(e_['p']) <= pb and norm(e_['p']+e_['sig']*e_['u']) <= (1+R)*pb+smin*gn
e_ = lg[1]; ny = norm(e_['Y'], axis=0); f2 = lambda v: " ".join(f"{a_:.5g}" for a_ in v)
print(f"step n=2: |s_j| {f2(norm(e_['S'], axis=0))}, |y_j| {f2(ny)} bohr^-1/2")
mu2 = svd(e_['Y']/ny)[1]
print(f"step n=2: cos(y0,y1) {(e_['Y'][:, 0]@e_['Y'][:, 1])/ny.prod():.5f}, mu {f2(mu2)}, filters {f2(mu2**2/(mu2**2+alpha))}")
print(f"step n=2: z {f2(e_['z'])} bohr^-1/2, c {f2(e_['c'])}, R|p|/|g| {R*norm(e_['p'])/norm(gs[2]):.5f}")
print(f"n=0 |g| {norm(gs[0]):.4e}; columns: n |g| |p| |u| (bohr^-1/2) sigma bound cond(Y) cond(Y Psi)")
for k in sorted(set(list(range(min(10, len(lg))))+list(range(14, len(lg), max(5, len(lg)//8))))):
    e_ = lg[k]
    print(f"{k+1} {norm(gs[k+1]):.3e} {norm(e_['p']):.3e} {norm(e_['u']):.3e} {e_['sig']:.4f} {e_['tag']}"
          f" {cond(e_['Y']):.1e} {cond(e_['Y']/norm(e_['Y'], axis=0)):.1e}")
print(f"controlled: {nc} iterations, |g_2| {norm(gs[2]):.4f}, peak {max(map(norm, gs)):.4f}, |x-x_Newton| {dv:.1e} bohr^-1/2")
for sf in (0.02, 0.2, 0.8):
    nf, _, gf_, _ = run(gH, rt*npl, sig0, mh, alpha, 1e-8, 400, lambda *a_: (sf, ''))
    print(f"fixed sigma {sf}: {nf if nf else 'over 400'} iterations, |g_2| {norm(gf_[2]):.4f}, peak {max(map(norm, gf_)):.4f} bohr^-1/2")
assert norm(gf_[2]) > 2*norm(gs[2])
x = rt*npl; nl = None
for k in range(1200):
    gl = gH(x)
    if norm(gl) < 1e-8:
        nl = k
        break
    x = x+0.8*sc*gl
print(f"linear mixing sigma {0.8*sc:.4f}: {nl if nl else 'over 1200'} iterations")
assert nc < (nl or 1200)
print("checks complete")
```

Printed output:

```
least-change H vs formula, max deviation: 9.6e-15
Pulay vs split deviation: 6.0e-16; cos(p,u) = -0.220
column rescaling, relative change of p: scaled 1.3e-16, unscaled 0.321
consecutive vs centred: alpha=0 7.1e-16, alpha=0.3 0.470; block metric 1:5 0.112
constrained optimizer vs regularized z, relative: 1.2e-09
sharp case mu^2=alpha=1e-4: |z|/|g| = 50.0000, |u|/|g| = 0.5000
noise |Ec|/|g|: alpha=0 0.906, alpha=1e-4 1.7e-07, bound 9.9e-05
u vs GMRES residual, two sigma sequences: 9.2e-13; m=2 sequences differ by 0.680
symmetric J, eps 1..40, sigma 0.045: worst ratio 0.8335 <= 0.9550
stall: sigma0 0.0328, |step|/|g| 4.4e-17 without floor; residual ratio 0.7885 with floor
model: L 40 bohr, 64 points, N 20, area 10 bohr^2, modulation 0.5
well 0.5 Ha, width 1.0 bohr, at 10.0 bohr; kT 0.025 Ha = 7894 K
mixer: m 8, alpha 0.0001, R 0.1, sigma0 0.02, smin 0.01, smax 0.5, tol 1e-8 bohr^-1/2
q1 0.1571 bohr^-1, v(q1) 50.930 Ha bohr, kF 0.7854 bohr^-1, Thomas-Fermi eps 42.28
Jacobian vs finite difference, relative: 4.3e-09
largest eps: 48.059 47.991 13.450 13.116 6.908 6.603; smallest 1.0000
linear-mixing limit 2/eps_max = 0.04162
Newton: mu 0.316394 Ha = 8.6095 eV; n range 0.25333..0.74396 bohr^-1
linear mixing at 0.9 x limit: growth per step 0.8000
linear mixing at 1.1 x limit: growth per step 1.2000
model error 1.418e-07, 3.548e-08 bohr^-1/2 at t=2e-5,1e-5 bohr^-1; ratio 3.997
step n=2: |s_j| 0.02747 0.0052139, |y_j| 1.1185 0.075933 bohr^-1/2
step n=2: cos(y0,y1) 0.94065, mu 1.3931 0.24361, filters 0.99995 0.99832
step n=2: z -0.84814 0.90463 bohr^-1/2, c -0.75826 11.913, R|p|/|g| 0.01157
n=0 |g| 1.1994e+00; columns: n |g| |p| |u| (bohr^-1/2) sigma bound cond(Y) cond(Y Psi)
1 4.509e-01 1.510e-03 4.461e-01 0.0100 floor 1.0e+00 1.0e+00
2 4.258e-01 4.927e-02 2.945e-01 0.0106 growth 4.4e+01 5.7e+00
3 3.481e-01 6.158e-03 2.967e-01 0.0100 floor 4.2e+02 2.4e+02
4 3.348e-01 2.194e-03 2.956e-01 0.0100 floor 7.4e+02 3.9e+02
5 3.371e-01 5.247e-02 2.373e-01 0.0100 floor 1.5e+03 6.2e+02
6 2.109e-01 1.526e-02 1.972e-01 0.0100 floor 6.3e+03 2.1e+03
7 1.956e-01 1.283e-02 1.545e-01 0.0100 floor 2.4e+04 9.7e+03
8 1.611e-01 2.376e-02 1.373e-01 0.0121 growth 2.8e+04 1.3e+04
9 1.207e-01 2.687e-02 6.923e-02 0.0162 growth 1.4e+04 1.3e+04
10 6.950e-02 1.485e-02 5.575e-02 0.0214 ratio 1.3e+04 1.5e+04
15 9.583e-03 3.629e-03 4.073e-03 0.0158 growth 2.1e+02 4.6e+01
23 5.573e-04 6.258e-05 5.174e-04 0.0112 ratio 6.0e+02 1.3e+02
31 6.951e-05 9.495e-06 6.606e-05 0.0137 ratio 2.2e+03 7.1e+02
39 1.382e-05 3.591e-06 1.083e-05 0.0215 growth 5.3e+02 2.8e+02
47 3.131e-06 5.794e-07 2.711e-06 0.0146 growth 2.9e+02 2.1e+02
55 3.699e-07 1.106e-07 2.599e-07 0.0179 growth 1.2e+03 1.9e+02
63 4.811e-08 6.469e-09 4.378e-08 0.0134 ratio 3.2e+03 1.4e+03
controlled: 67 iterations, |g_2| 0.4258, peak 1.1994, |x-x_Newton| 7.3e-09 bohr^-1/2
fixed sigma 0.02: 59 iterations, |g_2| 0.4011, peak 1.1994 bohr^-1/2
fixed sigma 0.2: 35 iterations, |g_2| 0.5371, peak 1.1994 bohr^-1/2
fixed sigma 0.8: 38 iterations, |g_2| 2.3331, peak 2.3331 bohr^-1/2
linear mixing sigma 0.0333: 376 iterations
checks complete
```
